# Dopant density from capacitance–voltage slopes in a one-sided depletion junction

## What has to be decided

A program that turns a capacitance–voltage sweep into an implant profile must decide which density to assign to each bias, at which depth, and over what range to report it as dopant density. For a one-sided junction the first two answers are

$$
W=\frac{\varepsilon A}{C},\qquad
N(W)=\frac{2}{q\,\varepsilon A^2\,\dfrac{d(1/C^2)}{dV}} .
\tag{1}
$$

Here $C$ is the small-signal capacitance, $A$ the contact area, $\varepsilon$ the semiconductor permittivity, $q$ the elementary charge and $V$ the reverse bias, counted positive. If forward bias is counted positive, the slope is negative and (1) needs a minus sign.

The third answer depends on the mobile carriers. They make the depletion edge gradual, so that (1) returns an apparent density, called $N_{cv}$ below.

## Derivation in the depletion approximation

A metal contact lies at $x=0$ on n-type material with donor density $N(x)$. The junction is planar and $\varepsilon$ is uniform. Between $0$ and $W$ every donor is ionized and no electrons remain; beyond $W$ the material is neutral. Deep levels, changing interface charge and leakage are left out.

The positive charge uncovered in the semiconductor is

$$
Q=qA\int_0^W N\,dx,\qquad dQ=qA\,N(W)\,dW .
\tag{2}
$$

Poisson's equation is $\psi''=-qN/\varepsilon$, with $\psi'=0$ at $W$. One integration gives

$$
\psi'(x)=\frac q\varepsilon\int_x^W N(x')\,dx' .
$$

Integrate again from $0$ to $W$ and exchange the order of integration. The donor layer at $x'$ contributes for every $x$ between $0$ and $x'$, so it acquires the weight $x'$. The total drop is the built-in potential plus the reverse bias:

$$
V_{bi}+V=\frac q\varepsilon\int_0^W xN(x)\,dx,\qquad
dV=\frac q\varepsilon\,W N(W)\,dW .
\tag{3}
$$

Dividing (2) by (3) cancels $N(W)\,dW$:

$$
C=\frac{dQ}{dV}=\frac{\varepsilon A}{W}.
\tag{4}
$$

The depth is therefore known without knowing the profile. Now square, differentiate and take $dW/dV$ from (3):

$$
\frac{d(1/C^2)}{dV}=\frac{2W}{\varepsilon^2A^2}\frac{dW}{dV}
=\frac{2W}{\varepsilon^2A^2}\,\frac{\varepsilon}{qWN(W)}
=\frac{2}{q\varepsilon A^2N(W)} .
$$

The factor $W$ cancels, which is why the inverse square is the useful variable. The constant $V_{bi}$ has dropped out. Since $d(C^{-2})=-2C^{-3}dC$, an equivalent form is

$$
N(W)=-\frac{C^3}{q\varepsilon A^2\,dC/dV}.
\tag{5}
$$

It is positive because $C$ falls as reverse bias grows.

## What one-sided means

Let the metal be replaced by p-type material with acceptor density $N_A$, and let $x_n$ and $x_p$ be the depletion depths on the two sides, measured from the junction. Equal and opposite charges require

$$
dQ=qAN_D(x_n)\,dx_n=qAN_A(x_p)\,dx_p .
$$

Each side adds a term like (3) to the voltage, so

$$
dV=\frac q\varepsilon\left(x_nN_D\,dx_n+x_pN_A\,dx_p\right)
=\frac{x_n+x_p}{\varepsilon A}\,dQ .
$$

The measured depth is thus $W=x_n+x_p$. Its change is $dW=(dQ/qA)(1/N_D+1/N_A)$. With $dQ/dV=\varepsilon A/W$, the slope becomes

$$
\frac{d(1/C^2)}{dV}=\frac{2}{q\varepsilon A^2}\left(\frac1{N_D}+\frac1{N_A}\right),
\qquad \frac1{N_{cv}}=\frac1{N_D}+\frac1{N_A}.
$$

For $N_A\gg N_D$ this returns the donors; for equal densities it returns half of either. A p-side of $10^{19}$ cm$^{-3}$ facing donors of $3.425\times10^{16}$ cm$^{-3}$ lowers the result by 0.34 % in this formula. The depletion approximation fails on such a p-side, however: its depletion depth, about 0.5 nm in the example below, is smaller than its Debye length of 1.3 nm. Holes spill into the n side in a layer that thins as the field grows. For the implant below on an abrupt p-side, a Poisson solution with Boltzmann holes gives a density at 380 nm about 3.7 % lower than with the metal contact, and still 3.6 % lower for $N_A=10^{20}$ cm$^{-3}$. At these densities the p-side is near or in degeneracy, but Fermi–Dirac statistics for the holes change both figures by less than 0.1 percentage point. A larger $N_A$ therefore does not remove this error.

## A worked extraction

The example is a low-dose phosphorus implant in silicon after annealing, under a metal contact 0.5 mm in diameter. The donor profile is a Gaussian on a uniform background:

- dose $1\times10^{12}$ cm$^{-2}$, depth 380 nm, straggle $\sigma=120$ nm;
- background $N_b=1\times10^{15}$ cm$^{-3}$;
- barrier 0.80 eV, temperature 300 K.

The implant contributes $10^{12}/(\sqrt{2\pi}\times1.2\times10^{-5})=3.325\times10^{16}$ cm$^{-3}$ at its centre. With the background, the donor peak is $3.425\times10^{16}$ cm$^{-3}$. The conduction-band density of states, $2.74\times10^{19}$ cm$^{-3}$, gives $V_{bi}=0.80-0.02585\ln(2.74\times10^{19}/10^{15})=0.536$ V.

The readings are synthetic. They come from a finite-difference solution of the nonlinear Poisson equation with Boltzmann electrons and fully ionized donors. The capacitance is the linear response to a small change of contact potential. Two readings near the peak are

| $V$ (V) | $C$ (pF) | $1/C^2$ (pF$^{-2}$) |
|---|---|---|
| 1.60 | 54.294 | $3.39229\times10^{-4}$ |
| 1.80 | 52.842 | $3.58126\times10^{-4}$ |

Their difference divided by 0.20 V is $9.448\times10^{-5}$ pF$^{-2}$/V, or $9.448\times10^{19}$ F$^{-2}$/V. With $\varepsilon=1.0359\times10^{-12}$ F/cm and $A=1.9635\times10^{-3}$ cm$^2$,

$$
N_{cv}=\frac{2}{(1.602\times10^{-19})(1.0359\times10^{-12})(1.9635\times10^{-3})^2(9.448\times10^{19})}
$$

which is $3.31\times10^{16}$ cm$^{-3}$, or $3.31\times10^{22}$ m$^{-3}$. At the middle bias, 1.70 V, $C=53.554$ pF and $W=\varepsilon A/C=380$ nm. The donor density there is $3.425\times10^{16}$ cm$^{-3}$, so the extraction is 3.4 % low. The readings contain no noise; the deficit comes from the mobile electrons.

## What is measured when electrons are mobile

Let the charge density be $\rho=q(N-n)$, with $n$ the electron density, and let the field vanish deep in the bulk at $x=L$. Multiply $\varepsilon\psi''=-\rho$ by $x$ and integrate by parts:

$$
\int_0^L x\rho\,dx=-\varepsilon\big[x\psi'\big]_0^L+\varepsilon[\psi(L)-\psi(0)]
=\varepsilon(V_{bi}+V).
$$

The donors do not change with bias, so $d\rho=-q\,dn$. Hence $dV=-(q/\varepsilon)\int x\,dn\,dx$, while $dQ=-qA\int dn\,dx$. Their ratio gives

$$
W=\frac{\varepsilon A}{C}=\frac{\int x\,dn\,dx}{\int dn\,dx}.
\tag{6}
$$

The reported depth is the centroid of the electrons removed by the voltage step. Differentiating $1/C^2=W^2/(\varepsilon A)^2$ and using $dQ/dV=\varepsilon A/W$ now gives

$$
\frac{d(1/C^2)}{dV}=\frac{2}{\varepsilon A}\frac{dW}{dQ},
\qquad N_{cv}=\frac1{qA}\frac{dQ}{dW}.
\tag{7}
$$

The area under $N_{cv}$ between two depths is therefore the charge uncovered between the two biases, divided by $qA$, even where the profile is smeared. This requires that electrons are the only charge that changes. The holes at the 0.80 eV metal contact, about $8\times10^{13}$ cm$^{-3}$ for a valence-band density of states of $1.8\times10^{19}$ cm$^{-3}$ and $1.3\times10^{14}$ cm$^{-3}$ for $3.1\times10^{19}$ cm$^{-3}$, alter $N_{cv}$ at a given depth by less than 0.1 %, and at a given bias by up to about 0.2 %. In the example, integrating $N_{cv}$ from 0 to 7 V gives $9.471\times10^{11}$ cm$^{-2}$, and the uncovered charge gives $9.472\times10^{11}$ cm$^{-2}$.

## The leading smearing correction

Suppose that $N$ changes little over the Debye length

$$
L_D=\sqrt{\frac{\lambda}{N}},\qquad \lambda=\frac{\varepsilon kT}{q^2}.
$$

Define an edge $w$ by $Q=qA\int_0^wN\,dx$. In the region emptied of electrons, the field is then the same as in the depletion approximation with its edge at $w$. Only the potential drop across the edge region differs.

To find that difference, treat the doping near $w$ as locally uniform. Let $u$ be the drop below the local neutral potential in units of $kT/q$. Then $n=Ne^{-u}$, and Poisson's equation becomes $u''=(1-e^{-u})/L_D^2$. Multiply by $u'$ and integrate from the neutral side, where $u=u'=0$:

$$
\tfrac12u'^2=\frac{u-1+e^{-u}}{L_D^2}.
$$

In the emptied region $e^{-u}$ is negligible and $|u'|=(w-x)/L_D^2$. Therefore $u=1+(w-x)^2/(2L_D^2)$. The second term is the depletion parabola, so the true drop is larger by $kT/q$. The potential of the deep bulk minus the neutral potential at $w$ is $(kT/q)\ln[N_b/N(w)]$, which must be added. Together,

$$
V_{bi}+V=\frac q\varepsilon\int_0^wxN\,dx+\frac{kT}{q}\left[1+\ln\frac{N_b}{N(w)}\right].
\tag{8}
$$

Differentiate with respect to $w$ and divide by $dQ/dw=qAN$:

$$
W=\varepsilon A\frac{dV}{dQ}=w-\lambda\frac{N'}{N^2}=w-L_D^2\frac{N'}{N}.
\tag{9}
$$

From (7), $N_{cv}=N(w)/(dW/dw)$. To first order in $\lambda$,

$$
N_{cv}=N(w)+\lambda\left(\frac{N''}{N}-\frac{2N'^2}{N^2}\right),
\qquad N(w)=N(W)+\lambda\frac{N'^2}{N^2}.
$$

Adding the two pieces gives, at the reported depth,

$$
N_{cv}=N+\lambda\left(\frac{N''}{N}-\frac{N'^2}{N^2}\right)=N+\lambda\,(\ln N)'' .
\tag{10}
$$

The equilibrium electron density without a depleting contact has the same form. There $\psi=(kT/q)\ln n$ plus a constant, and Poisson's equation gives $n=N+\lambda(\ln n)''$. To this order, C–V profiling measures the equilibrium electrons. A first correction is $N\approx N_{cv}-\lambda(\ln N_{cv})''$, but it takes two more derivatives of noisy data.

At the implant peak $N'=0$ and $N''=-N_{imp}/\sigma^2$, where $N_{imp}$ is the implant's contribution to the peak. The relative deficit is

$$
\frac{L_D^2}{\sigma^2}\frac{N_{imp}}{N}
=\left(\frac{22.1}{120}\right)^2\frac{3.325}{3.425}=3.29\,\% .
$$

The Poisson solution gives 3.37 %. With $kT$ reduced to a quarter and the doping and built-in potential held fixed, the two values are 0.82 % and 0.83 %. The peak is a favourable point. On the flanks the Poisson deficit is 5 % smaller than (10) at 300 nm and 8 % larger at 460 nm, and these mismatches fall only by about half when $kT$ is quartered.

Uniform doping is a second useful case. Its logarithm has no curvature, so the slope is unchanged, and (8) becomes

$$
\frac1{C^2}=\frac{2}{q\varepsilon A^2N}\left(V+V_{bi}-\frac{kT}{q}\right).
$$

The straight line reaches zero at a forward bias of $V_{bi}-kT/q$. For uniform $10^{15}$ cm$^{-3}$, a line fitted to the Poisson solution from 0 to 1 V gives 0.510 V, as the formula does. That solution has electrons only; the contact holes quoted above move the intercept to 0.512 or 0.513 V.

## Reading the whole profile

The full sweep, taken in steps of 0.02 V, was differentiated numerically. Densities are in $10^{15}$ cm$^{-3}$, and $n$ is the equilibrium electron density from a separate Poisson solution.

| $V$ (V) | $W$ (nm) | $N_{cv}$ | donors | $n$ |
|---|---|---|---|---|
| 0 | 261 | 20.4 | 21.3 | 20.3 |
| 2 | 395 | 32.8 | 34.0 | 32.8 |
| 4 | 501 | 19.9 | 21.0 | 20.0 |
| 5 | 590 | 8.27 | 8.24 | 8.20 |
| 5.5 | 687 | 3.23 | 2.25 | 3.04 |
| 6 | 917 | 1.17 | 1.00 | 1.19 |
| 7 | 1453 | 1.00 | 1.00 | 1.00 |

Through the body of the implant, $N_{cv}$ is a few per cent below the donors. In the deep tail it is well above them, by as much as 63 % at 750 nm. The Debye length in the background is 129 nm, comparable with the straggle, so the expansion behind (10) no longer holds there. It fails already at 600 nm, where the local Debye length is 48 nm: (10) puts $N_{cv}$ 7 % below the donors, while the Poisson solution puts it 3 % above. Electrons from the implant spill into the lightly doped side, and between about 650 and 900 nm $N_{cv}$ stays much closer to them than to the donors. By 1100 nm it is again nearer the donors than the equilibrium electrons. This tail should not be read as diffused phosphorus.

The shallowest point is 261 nm, the value of $\varepsilon A/C$ at zero bias. Reverse bias gives no profile point above it, although by (6) it is a centroid: about half of the electrons removed by the first small voltage step come from shallower depths. The implant dose recovered between 261 and 1453 nm is the area under $N_{cv}$ less the background:

$$
9.471\times10^{11}-10^{15}\times1.192\times10^{-4}=8.28\times10^{11}\ \text{cm}^{-2}.
$$

The true implant dose in that window is $8.40\times10^{11}$ cm$^{-2}$. The shortfall of $1.2\times10^{10}$ cm$^{-2}$ arises at the shallow end. By (9), the charge edge $w$ already lies deeper than $W$ there, and to first order the missed donors number about $N(w-W)=\lambda N'/N\approx1.3\times10^{10}$ cm$^{-2}$.

## Errors from the measurement

**Noise and step size.** Let two readings have independent relative errors $\delta$. Each value of $1/C^2$ has relative error $2\delta$, and their difference has the error $2\sqrt2\,\delta/C^2$. Since $\Delta(1/C^2)=(2\Delta W/W)/C^2$,

$$
\frac{\delta N}{N}\approx\sqrt2\,\delta\,\frac{W}{\Delta W}.
$$

The two readings worked above are 10 nm apart in depth, so the factor is about 52. Random errors of 0.1 % in $C$ become about 5 % in $N$.

**Area.** At given $C(V)$, $N_{cv}\propto A^{-2}$ and $W\propto A$. A diameter entered 1 % too large makes the density 4 % too low and the depth 2 % too large.

**Stray capacitance.** A constant parallel $C_p$ leaves $dC/dV$ unchanged, so (5) is multiplied by $(1+C_p/C)^3$. At the peak, 1 pF raises the density by 5.7 % and lowers the depth by 1.8 %; at 7 V, where $C$ is 14 pF, it raises the density by 23 %. It should be subtracted before differentiation.

**Series resistance.** A resistance $R$ in series with $C$ has the admittance $i\omega C/(1+i\omega RC)$ at angular frequency $\omega$. A meter in parallel mode reads its imaginary part divided by $\omega$:

$$
C_m=\frac{C}{1+u},\qquad u=(\omega RC)^2,\qquad
\frac{dC_m}{dC}=\frac{1-u}{(1+u)^2}.
$$

Substitution in (5) multiplies the density by $1/(1-u^2)$, while the depth is multiplied by $1+u$. At 1 MHz near the peak, 100 Ω moves the depth by 0.11 %. With 1500 Ω at the same bias the depth is 25 % too large and the density 6.9 % too high, so a plausible density can be assigned to a wrong depth. For $u>1$ the apparent density becomes negative.

## The model beside a real diode

The implant and contact values are rough typical ones. At 7 V the largest field is 0.18 MV/cm. With rough silicon coefficients, the electron ionization integral is about 0.01, so avalanche multiplication is weak. For electrons at the Fermi level of the metal, the tunnelling exponent is about 140 with an averaged mass of 0.26 free-electron masses (about 120 with the light transverse mass 0.19), so their tunnelling through the barrier is negligible. The leading degeneracy correction, about $4\times10^{-4}$ of $kT$, is also negligible. With a donor level 45 meV below the band, about 1.4 % of the peak donors would be neutral before depletion, which the model omits. These donors ionize as they are depleted, so $N_{cv}$ at the peak changes by less than 0.1 %. If sideways depletion adds a ring of width $W/2$ around the contact, the density at 7 V is about 2 % too high. A thin oxide under the metal, with no changing charge, adds a fixed series capacitance. By (7) the density is unchanged, but each nanometre of SiO$_2$ adds 3 nm to the reported depth, which lowers the profile read at 290 nm by about 2 %.

Inactive dopant and deep levels, both left out of the model, can cause larger errors. The method senses the charge that depletion uncovers, not phosphorus atoms: if 10 % of the phosphorus is inactive, the implant's contribution falls by about 10 %. Donor-like traps of density $N_T$ that empty during the slow bias sweep but cannot follow the test signal leave (4) intact. They empty at a depth $x_T<W$ and add $(q/\varepsilon)\,x_TN_T(x_T)\,dx_T$ to $dV$ in (3). The extracted density therefore rises by $N_T(x_T)\,(x_T/W)\,dx_T/dW$, which is near $N_T$ when $x_T$ is close to $W$ and the doping changes little between them. Otherwise the factor $(x_T/W)\,dx_T/dW$ can lie on either side of 1, because $dx_T/dW$ exceeds 1 where the doping rises with depth. For a uniform trap density with a level 0.40 eV below the band, it lies between about 0.8 and 0.9 for $W$ from 270 to 395 nm in this diode; with the straggle halved at the same dose it reaches about 1.4 at $x_T/W\approx0.6$. With an electron capture cross-section of $10^{-15}$ cm$^2$, a trap too slow for 1 MHz lies more than about 0.30 eV below the band and empties short of $W$; a much smaller cross-section allows a shallower level that empties closer to $W$. In this diode a trap density equal to 5 % of the donors, with a level 0.40 to 0.55 eV below the band, raises the density at the peak by about 3.2 to 2.5 % if the traps exchange only electrons. A level at 0.55 eV is near midgap, where hole emission keeps part of it filled; with equal capture coefficients for electrons and holes the rise is about 1.9 % for a valence-band density of states of $1.8\times10^{19}$ cm$^{-3}$ and about 1.7 % for $3.1\times10^{19}$ cm$^{-3}$.

Numbers in the example were calculated in double precision.
